**Surface area of a lognormal powder: the error of using the number-mean diameter**

For dense, separate spheres whose diameters d are lognormal by number, with s the standard deviation of ln d, the specific surface area computed from the number-mean diameter is too large by the factor exp(2s²). The program integrates the size density on a grid and asserts that the moments and this factor agree with the closed forms for s = 0.1, 0.4 and 0.8. It also sums the areas and masses of two million random spheres at s = 0.4 and asserts agreement within 0.4 %. Further assertions cover the mass-weighted distribution, the shares held by large grains, a distribution cut at 600 nm, the scatter from counting 500 grains, and the volume of a conformal coating. For a titania-like powder with a median of 200 nm and s = 0.40, the output gives a true area of 4.79 m²/g against an estimate of 6.59 m²/g, a factor of 1.38. The same error makes a 1.00 nm alumina film appear 0.73 nm thick when its thickness is inferred from the mass gain. The output also sizes effects outside the model. For this powder the largest of them comes from 1 % of open pores 2 nm wide, which doubles the true area; with smaller grains the same pores add proportionally less.

## Program and output

```python
# Result under test: for dense spheres whose diameters d are lognormal by number
# (ln d normal, mean ln(median), standard deviation s), the specific surface area
# computed from the number-mean diameter, 6/(density*<d>), exceeds the true one,
# (total area)/(total mass), by the factor exp(2 s^2).
# Lengths in nm, densities in g/cm3, specific areas in m2/g.
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad, trapezoid
from scipy.stats import norm


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def number_density(d, median, s):
    return np.exp(-np.log(d / median)**2 / (2*s*s)) / (d*s*np.sqrt(2*np.pi))


def grid_average(func, median, s, low=None, high=None):
    """Integral of func(d) times the number density, between low and high."""
    low = median*np.exp(-10*s) if low is None else low
    high = median*np.exp(6*s*s + 10*s) if high is None else high
    d = np.geomspace(low, high, 40001)
    return trapezoid(func(d)*number_density(d, median, s), d)


def moment(k, median, s, **limits):
    return grid_average(lambda d: d**k, median, s, **limits)


# Moments and the overestimate factor, integrated from the density
for width in (0.1, 0.4, 0.8):
    M = [moment(k, 200.0, width) for k in range(4)]
    for k in range(4):
        assert close(M[k], 200.0**k*np.exp(k*k*width**2/2), 1e-5)
    assert close(M[3]/(M[1]*M[2]), np.exp(2*width**2), 1e-5)

# Example inputs (rough typical values)
median, s, rho = 200.0, 0.40, 4.2
batch_g = 100.0
growth, rho_film, cycles = 0.10, 3.0, 10
molar_alumina = 101.96
d_mean = median*np.exp(s*s/2)
d32 = median*np.exp(5*s*s/2)
factor = np.exp(2*s*s)
area_true = 6e3/(rho*d32)
area_est = 6e3/(rho*d_mean)

# Explicit powder: add areas and masses sphere by sphere
rng = np.random.default_rng(12345)
counted, repeats = 500, 4000
grains = median*np.exp(s*rng.standard_normal((repeats, counted)))
total_area_m2 = np.sum(np.pi*grains**2)*1e-18
total_mass_g = np.sum(np.pi*grains**3/6)*1e-21*rho
area_sampled = total_area_m2/total_mass_g
factor_sampled = 6e3/(rho*grains.mean())/area_sampled
assert close(area_sampled, area_true, 0.004)
assert close(factor_sampled, factor, 0.004)

# Scatter of d32 from a finite count; leading order in 1/count, hence 10 percent
d32_counts = np.sum(grains**3, axis=1)/np.sum(grains**2, axis=1)
scatter = d32_counts.std()/d32
scatter_formula = np.sqrt((np.exp(9*s*s) + np.exp(4*s*s)
                           - 2*np.exp(6*s*s))/counted)
assert close(scatter, scatter_formula, 0.10)

# Pair identity on a two-size powder with the same logarithmic width
two = median*np.exp(np.array([-s, s]))
assert close(np.log(two).std(), s, 1e-12)
pairs = np.mean((two[:, None]-two[None, :])**2*(two[:, None]+two[None, :]))/2
factor_two = np.mean(two**3)/(np.mean(two)*np.mean(two**2))
assert close(1 + pairs/(np.mean(two)*np.mean(two**2)), factor_two, 1e-12)
assert factor_two > 1 and abs(factor_two - factor) > 0.05

# Mass weighting: same width, shifted median
M3 = moment(3, median, s)
log_mean = grid_average(lambda d: d**3*np.log(d), median, s)/M3
log_var = grid_average(lambda d: d**3*(np.log(d)-log_mean)**2, median, s)/M3
mass_median = median*np.exp(3*s*s)
assert close(np.exp(log_mean), mass_median, 1e-5)
assert close(np.sqrt(log_var), s, 1e-5)
half_mass = moment(3, median, s, high=mass_median)/M3
assert close(half_mass, 0.5, 1e-5)
factor_mass_median = (6e3/(rho*mass_median))/area_true
assert close(factor_mass_median, np.exp(-s*s/2), 1e-10)

# Shares of number, area and mass in grains larger than twice the median
shares = []
for k in (0, 2, 3):
    share = moment(k, median, s, low=2*median)/moment(k, median, s)
    assert close(share, norm.sf(np.log(2)/s - k*s), 1e-5)
    shares.append(share)

# Coating: uptake per cycle and mass gain of exact spherical shells
mol_al_per_m2 = 2*growth*1e-9*rho_film*1e6/molar_alumina
al_per_nm2 = mol_al_per_m2*N_A*1e-18
dose_true = batch_g*area_true*mol_al_per_m2*1e3
dose_est = batch_g*area_est*mol_al_per_m2*1e3
t = growth*cycles
shell = grid_average(lambda d: np.pi*((d+2*t)**3 - d**3)/6, median, s)
M2 = median**2*np.exp(2*s*s)
shell_factor = 1 + 2*t*d_mean/M2 + 4*t*t/(3*M2)
assert close(shell/(np.pi*M2*t), shell_factor, 1e-5)
gain = shell*rho_film/(np.pi*M3/6*rho)
t_from_true = gain*1e3/(area_true*rho_film)
t_from_est = gain*1e3/(area_est*rho_film)
assert close(t_from_true/t_from_est, factor, 1e-6)

# Neglected: largest grain size
cut = 600.0
C = [moment(k, median, s, high=cut) for k in range(4)]
for k in range(4):
    full = median**k*np.exp(k*k*s*s/2)
    assert close(C[k], full*norm.cdf(np.log(cut/median)/s - k*s), 1e-5)
factor_cut = C[0]*C[3]/(C[1]*C[2])

# Neglected: cubes of the same volume as the spheres
edge = (np.pi/6)**(1/3)
cube_factor = 6*edge**2/np.pi

# Neglected: sintered necks, each removing one cap from a unit sphere
neck, contacts = 0.3, 6
cosine = np.sqrt(1 - neck**2)
cap_area = (1 - cosine)/2
cap_volume = (1 - cosine)**2*(2 + cosine)/4
area_check = quad(lambda a: 2*np.pi*np.sin(a), 0, np.arcsin(neck))[0]/(4*np.pi)
volume_check = quad(lambda z: np.pi*(1-z*z), cosine, 1)[0]/(4*np.pi/3)
assert close(cap_area, area_check, 1e-8)
assert close(cap_volume, volume_check, 1e-8)
neck_factor = (1 - contacts*cap_area)/(1 - contacts*cap_volume)

# Neglected: open cylindrical pores inside the grains
porosity, pore_width = 0.01, 2.0
wall_per_pore_volume = np.pi*pore_width/(np.pi*pore_width**2/4)
pore_factor = (6/d32 + porosity*wall_per_pore_volume)/(1-porosity)/(6/d32)

print("INPUTS (rough typical values)")
print(f"number-median diameter: {median:.0f} nm")
print(f"log-width s: {s:.2f} (dimensionless)")
print(f"geometric standard deviation: {np.exp(s):.3f} (dimensionless)")
print(f"powder density: {rho:.1f} g/cm3")
print(f"batch mass: {batch_g:.0f} g")
print(f"growth per cycle: {growth:.2f} nm")
print(f"film density: {rho_film:.1f} g/cm3")
print(f"molar mass of alumina: {molar_alumina:.2f} g/mol")
print(f"cycles: {cycles}")
print("SPECIFIC AREA")
print(f"number-mean diameter: {d_mean:.1f} nm")
print(f"surface-weighted mean d32: {d32:.1f} nm")
print(f"true specific area: {area_true:.3f} m2/g")
print(f"estimate from number mean: {area_est:.3f} m2/g")
print(f"overestimate factor exp(2s^2): {factor:.4f}")
print(f"same factor, explicit random powder: {factor_sampled:.4f}")
print(f"spheres in the random powder: {grains.size}")
print(f"two-size powder of same s, factor: {factor_two:.4f}")
print(f"mass-median diameter: {mass_median:.1f} nm")
print(f"estimate/true using mass median: {factor_mass_median:.4f}")
print(f"number share above twice the median: {100*shares[0]:.2f} %")
print(f"area share above twice the median: {100*shares[1]:.2f} %")
print(f"mass share above twice the median: {100*shares[2]:.2f} %")
print("COATING")
print(f"aluminium uptake per cycle: {al_per_nm2:.2f} atoms/nm2")
print(f"batch uptake per cycle, true area: {dose_true:.2f} mmol Al")
print(f"batch uptake per cycle, estimated area: {dose_est:.2f} mmol Al")
print(f"actual film thickness: {t:.2f} nm")
print(f"mass gain after all cycles: {1e3*gain:.2f} mg per g powder")
print(f"thickness inferred with true area: {t_from_true:.3f} nm")
print(f"thickness inferred with estimated area: {t_from_est:.3f} nm")
print(f"shell gain / thin-film gain: {shell_factor:.4f}")
print("NEGLECTED EFFECTS")
print(f"largest grain kept: {cut:.0f} nm")
print(f"overestimate factor with that cut: {factor_cut:.4f}")
print(f"grains per count: {counted}")
print(f"relative scatter of d32, sampled: {100*scatter:.2f} %")
print(f"relative scatter of d32, formula: {100*scatter_formula:.2f} %")
print(f"true area, cubes / spheres: {cube_factor:.3f}")
print(f"neck radius / grain radius: {neck:.1f}, necks per grain: {contacts}")
print(f"true area, necked / separate (equal grains): {neck_factor:.3f}")
print(f"pore fraction: {100*porosity:.0f} %, pore width: {pore_width:.0f} nm")
print(f"true area, porous / dense: {pore_factor:.3f}")
print("verified")
```

It prints:

```
INPUTS (rough typical values)
number-median diameter: 200 nm
log-width s: 0.40 (dimensionless)
geometric standard deviation: 1.492 (dimensionless)
powder density: 4.2 g/cm3
batch mass: 100 g
growth per cycle: 0.10 nm
film density: 3.0 g/cm3
molar mass of alumina: 101.96 g/mol
cycles: 10
SPECIFIC AREA
number-mean diameter: 216.7 nm
surface-weighted mean d32: 298.4 nm
true specific area: 4.788 m2/g
estimate from number mean: 6.594 m2/g
overestimate factor exp(2s^2): 1.3771
same factor, explicit random powder: 1.3771
spheres in the random powder: 2000000
two-size powder of same s, factor: 1.2523
mass-median diameter: 323.2 nm
estimate/true using mass median: 0.9231
number share above twice the median: 4.16 %
area share above twice the median: 17.54 %
mass share above twice the median: 29.71 %
COATING
aluminium uptake per cycle: 3.54 atoms/nm2
batch uptake per cycle, true area: 2.82 mmol Al
batch uptake per cycle, estimated area: 3.88 mmol Al
actual film thickness: 1.00 nm
mass gain after all cycles: 14.48 mg per g powder
thickness inferred with true area: 1.008 nm
thickness inferred with estimated area: 0.732 nm
shell gain / thin-film gain: 1.0079
NEGLECTED EFFECTS
largest grain kept: 600 nm
overestimate factor with that cut: 1.3360
grains per count: 500
relative scatter of d32, sampled: 4.15 %
relative scatter of d32, formula: 4.23 %
true area, cubes / spheres: 1.241
neck radius / grain radius: 0.3, necks per grain: 6
true area, necked / separate (equal grains): 0.870
pore fraction: 1 %, pore width: 2 nm
true area, porous / dense: 2.015
verified
```
